# How Transverse Momentum Changes Oxide Tunnelling at Fixed Normal Energy: a numerical check

```python
"""
Result under test: at fixed normal energy Ez, an electron with transverse
energy Et = hbar^2 k^2/(2 m_e) decays in an oxide of mass m_ox with
  kappa^2 = (2 m_ox/hbar^2) [U - Ez - gamma Et],  gamma = 1 - m_e/m_ox,
so transmission rises with k if m_ox > m_e, while kappa^2 >= 0 everywhere.
m_e: in-plane electrode mass; U: oxide band edge from emitter band edge.
Units inside: eV, nm, masses in free-electron masses.
HB = hbar^2/(2 m0) in eV nm^2. A layer is (thickness, mass, U_left, U_right).
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import ai_zeros

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
M_PAR, M_NOR = 0.19, 0.916       # silicon twofold valleys: in-plane, normal


def propagate(layers, e_total, k2, psi, w):
    """Integrate the wave equation from exit to entrance; w = -psi'/m."""
    y = np.array([psi, w])
    for d, m, u_left, u_right in reversed(layers):
        def rhs(s, f):
            u = u_right + (u_left - u_right) * s / d
            return np.array([m * f[1],
                             ((u - e_total) / HB + k2 / m) * f[0]])
        y = solve_ivp(rhs, (0, d), y, method="DOP853",
                      rtol=1e-10, atol=1e-12).y[:, -1]
    return y


def transmission(layers, ez, et, drop, m_par=M_PAR, m_nor=M_NOR,
                 metal_depth=None):
    """Transmission from total energy and k, without the derived kappa."""
    k2 = m_par * et / HB
    p_in = np.sqrt(ez / (HB * m_nor))
    if metal_depth is None:
        p_out = np.sqrt((ez + drop) / (HB * m_nor))
    else:                         # free-electron metal collector
        p_out = np.sqrt((ez + et + drop + metal_depth) / HB - k2)
    psi, w = propagate(layers, ez + et, k2, 1 + 0j, -1j * p_out)
    incoming = (psi - w / (1j * p_in)) / 2
    return p_out / p_in / abs(incoming)**2


def action(layers, ez, et, gap=None, k2=None):
    """S = 2 * integral of kappa; a gap selects two-band dispersion."""
    k2 = M_PAR * et / HB if k2 is None else k2
    total = 0.0
    for d, m, ul, ur in layers:
        def kappa(z):
            x = ul + (ur - ul) * z / d - ez - et
            shape = x if gap is None else x * (1 - x / gap)
            return np.sqrt(m * shape / HB + k2)
        total += 2 * quad(kappa, 0, d, epsabs=1e-12, epsrel=1e-12)[0]
    return total


def beta_linear(layer, ez, et):
    """Closed form of dS/d(barrier) for a linear band edge."""
    d, m, ul, ur = layer
    shift = ez + (1 - M_PAR / m) * et
    return (2 * np.sqrt(m / HB) * d / (ul - ur)
            * (np.sqrt(ul - shift) - np.sqrt(ur - shift)))


# --- The evanescent wave solves the oxide Schroedinger equation ---
x, z = sp.symbols("x z", real=True)
k, hb, me, mo, U, Ez = sp.symbols("k hbar m_e m_ox U E_z", positive=True)
kap = sp.sqrt(2 * mo / hb**2 * (U - Ez - (1 - me / mo) * hb**2 * k**2 / (2*me)))
wave = sp.exp(sp.I * k * x - kap * z)
h_wave = -hb**2 / (2*mo) * (sp.diff(wave, x, 2) + sp.diff(wave, z, 2)) + U * wave
residual = sp.simplify(sp.expand(h_wave / wave - Ez - hb**2 * k**2 / (2*me)))
assert residual == 0

# --- Rectangular barrier: integrated wave against the closed form ---
worst_rect = 0.0
for m_ox in (0.10, 0.19, 0.50):
    for et in (0.0, 0.2, 0.5):
        ez, height, d = 0.2, 2.0, 1.2
        kappa = np.sqrt(m_ox / HB * (height - ez - (1 - M_PAR / m_ox) * et))
        q = np.sqrt(M_NOR * ez / HB) * m_ox / M_NOR
        closed = 1 / (1 + 0.25 * (kappa/q + q/kappa)**2 * np.sinh(kappa*d)**2)
        num = transmission([(d, m_ox, height, height)], ez, et, 0.0)
        worst_rect = max(worst_rect, abs(num / closed - 1))
assert worst_rect < 1e-6

# --- Arbitrary barriers: positive matrix, flux formula, monotonic trend ---
rng = np.random.default_rng(4)
worst_flux, barriers_tested = 0.0, 0
for low, high, sign in ((0.25, 0.9, 1), (0.05, 0.17, -1)):
    for _ in range(8):
        layers = [(rng.uniform(0.2, 0.6), rng.uniform(low, high),
                   rng.uniform(1, 3), rng.uniform(1, 3)) for _ in range(3)]
        ts, mats = [], []
        for et in (0.0, 0.2, 0.4):
            k2 = M_PAR * et / HB
            c1 = propagate(layers, 0.2 + et, k2, 1.0, 0.0)
            c2 = propagate(layers, 0.2 + et, k2, 0.0, 1.0)
            P = np.column_stack([c1, c2])
            pl, pr = np.sqrt(0.2 / (HB*M_NOR)), np.sqrt(0.7 / (HB*M_NOR))
            inv_t = 0.25 * (2 + P[0, 0]**2 * pl/pr + P[1, 1]**2 * pr/pl
                            + P[1, 0]**2 / (pl*pr) + P[0, 1]**2 * pl*pr)
            t = transmission(layers, 0.2, et, 0.5)
            worst_flux = max(worst_flux, abs(t * inv_t - 1))
            assert np.all(P > 0)
            ts.append(t)
            mats.append(P)
        assert np.all(sign * np.diff(ts) > 0)
        assert np.all(sign * (mats[0] - mats[2]) > 0)
        barriers_tested += 1
assert worst_flux < 1e-6
equal = [(1.2, M_PAR, 2.5, 2.0)]
equal_ratio = transmission(equal, 0.2, 0.4, 0.5) / transmission(equal, 0.2, 0, 0.5)
assert abs(equal_ratio - 1) < 1e-6

# --- The condition kappa^2 >= 0 matters: interference above the barrier ---
low_barrier = [(1.5, 0.5, 0.4, 0.4)]
t_phase = []
for phase in (np.pi, 1.5 * np.pi):
    et = (0.2 + HB / 0.5 * (phase / 1.5)**2) / (1 - M_PAR / 0.5)
    t_phase.append(transmission(low_barrier, 0.2, et, 0.0))
assert t_phase[0] > 0.999 and t_phase[1] < 0.5

# --- Worked example: silicon / SiO2-like oxide / n+ silicon gate ---
d, m_ox, phi, drop, ez, et = 1.5, 0.5, 3.1, 1.0, 0.2, 0.2
oxide = [(d, m_ox, phi, phi - drop)]
gamma = 1 - M_PAR / m_ox
field = drop / d
kap0, kap1 = [np.sqrt(m_ox / HB * (phi - ez - gamma * e)) for e in (0, et)]
t0, t1 = [transmission(oxide, ez, e, drop) for e in (0, et)]
s0, s1 = action(oxide, ez, 0), action(oxide, ez, et)
beta = beta_linear(oxide[0], ez, 0)
step = 1e-3
slope_num = -(action(oxide, ez, step) - action(oxide, ez, -step)) / (2 * step)
assert abs(slope_num / (gamma * beta) - 1) < 1e-5
assert t1 > t0 and kap1 < kap0


def wkb_with_prefactor(e):
    out = np.exp(-action(oxide, ez, e))
    for u, en in ((phi, ez), (phi - drop, ez + drop)):
        kp = np.sqrt(m_ox / HB * (u - ez - gamma * e))
        q = np.sqrt(M_NOR * en / HB) * m_ox / M_NOR
        out *= 4 * q * kp / (q**2 + kp**2)
    return out


wkb0, wkb1 = wkb_with_prefactor(0), wkb_with_prefactor(et)
# leading-order WKB: relative error of order kappa'/kappa^2, a few percent
assert abs(wkb0 / t0 - 1) < 0.06 and abs(wkb1 / t1 - 1) < 0.06
fixed_total = t1 / transmission(oxide, ez + et, 0, drop)
assert fixed_total < 1
et_limit = (phi - drop - ez) / gamma

# --- Average over the two-dimensional Fermi sea set by the oxide field ---
density = 3.9 * sc.epsilon_0 * field * 1e9 / sc.e * 1e-18     # nm^-2
dos = M_PAR / (np.pi * HB)                 # two valleys, two spins
grid = np.linspace(0, 0.6, 9)
fit = np.polyfit(grid, [np.log(transmission(oxide, ez, e, drop) / t0)
                        for e in grid], 4)
log_slope = fit[-2]


def fermi_average(temp):
    kt = sc.k * temp / sc.e
    mu = kt * np.log(np.expm1(density / (dos * kt)))
    e = np.linspace(0, 0.6, 6001)
    f = 1 / (1 + np.exp((e - mu) / kt))
    norm = np.sum((f[1:] + f[:-1]) / 2) * (e[1] - e[0])
    assert abs(dos * norm / density - 1) < 1e-4
    f[0] /= 2
    f[-1] /= 2
    return mu, np.sum(f*e) / np.sum(f), np.sum(f*np.exp(np.polyval(fit, e))) / np.sum(f)


mu300, mean300, avg300 = fermi_average(300)
mu400, mean400, avg400 = fermi_average(400)
assert abs(avg300 - 1 - log_slope * mean300) < 0.03   # second-order remainder

# --- SiO2/HfO2 stack with continuous displacement ---
d1, d2, v_stack = 0.7, 2.0, 0.5
v1 = v_stack * (d1 / 3.9) / (d1 / 3.9 + d2 / 22)
stack = [(d1, 0.5, 3.1, 3.1 - v1), (d2, 0.15, 1.5 - v1, 1.5 - v_stack)]
parts = []
for layer in stack:
    part = (1 - M_PAR / layer[1]) * beta_linear(layer, ez, 0)
    num = -(action([layer], ez, step) - action([layer], ez, -step)) / (2*step)
    assert abs(num / part - 1) < 1e-4
    parts.append(part)
stack0, stack1 = [transmission(stack, ez, e, v_stack) for e in (0, et)]

# --- Sizes of neglected effects ---
gap = 9.0
m_two = m_ox * (s0 / action(oxide, ez, 0, gap))**2    # same S at k = 0
two_band = [(d, m_two, phi, phi - drop)]
assert abs(action(two_band, ez, 0, gap) / s0 - 1) < 1e-8
gain_two = np.exp(action(two_band, ez, 0, gap) - action(two_band, ez, et, gap))
slope_mass = [m_two * (1 - 2 * b / gap) for b in (phi - ez, phi - drop - ez)]


def two_band_integrand(zz):
    b = phi - field * zz - ez
    return (m_two * (1 - 2*b/gap) - M_PAR) / HB / np.sqrt(m_two*b*(1 - b/gap)/HB)


two_slope = quad(two_band_integrand, 0, d)[0]
two_num = -(action(two_band, ez, step, gap) - action(two_band, ez, -step, gap)) / (2*step)
assert abs(two_num / two_slope - 1) < 1e-3

image = sc.e / (4 * np.pi * sc.epsilon_0 * 2.1 * d * 1e-9) * np.log(2)
lowered = [(d, m_ox, phi - image, phi - drop - image)]
im0, im1 = [transmission(lowered, ez, e, drop) for e in (0, et)]
k2_np = M_PAR * et * (1 + 0.5 * et) / HB
gain_np = np.exp(s0 - action(oxide, ez, et, k2=k2_np))
heavy = (transmission(oxide, ez, et, drop, 0.916, 0.19)
         / transmission(oxide, ez, 0, drop, 0.916, 0.19))
assert heavy < 1
metal = (transmission(oxide, ez, et, drop, metal_depth=5.0)
         / transmission(oxide, ez, 0, drop, metal_depth=5.0))
f_si = field * 3.9 / 11.7
e_well = -ai_zeros(1)[0][0] * (HB / M_NOR)**(1/3) * f_si**(2/3)
w0, w1 = [transmission(oxide, e_well, e, drop) for e in (0, et)]

print(f"rectangular barrier, worst relative error: {worst_rect:.1e}")
print(f"flux formula, worst relative error: {worst_flux:.1e}")
print(f"random barriers with the predicted trend: {barriers_tested}")
print(f"equal masses, T ratio minus 1: {equal_ratio - 1:.1e}")
print(f"above barrier, T at phase pi and 1.5 pi: {t_phase[0]:.3f}, {t_phase[1]:.3f}")
print("EXAMPLE: single oxide")
print(f"silicon masses in-plane, normal: {M_PAR}, {M_NOR} m0")
print(f"oxide mass: {m_ox} m0; thickness: {d} nm")
print(f"barrier: {phi} eV; oxide drop: {drop} V")
print(f"normal energy: {ez} eV; transverse energy: {et} eV")
print(f"oxide field: {field * 10:.2f} MV/cm")
print(f"gamma: {gamma:.3f}; barrier reduction: {gamma * et:.3f} eV")
print(f"entrance kappa at Et=0 and Et=0.2 eV: {kap0:.3f}, {kap1:.3f} 1/nm")
print(f"action S at Et=0 and Et=0.2 eV: {s0:.3f}, {s1:.3f}")
print(f"beta: {beta:.3f} 1/eV; gamma*beta: {gamma * beta:.3f} 1/eV")
print(f"full slope d lnT/dEt at Et=0: {log_slope:.3f} 1/eV")
print(f"T at Et=0 and Et=0.2 eV: {t0:.3e}, {t1:.3e}")
print(f"WKB with prefactor, same Et: {wkb0:.3e}, {wkb1:.3e}")
print(f"T ratio, full: {t1 / t0:.3f}; exponent only: {np.exp(s0 - s1):.3f}")
print(f"T ratio at fixed total energy 0.4 eV: {fixed_total:.3f}")
print(f"Et where kappa vanishes at exit: {et_limit:.2f} eV")
print(f"sheet density from field: {density * 1e14:.3e} 1/cm2")
print(f"300 K: Fermi level above subband {mu300:.4f} eV, mean Et {mean300:.4f} eV")
print(f"300 K: average T / T(k=0): {avg300:.3f}")
print(f"300 K: first-order estimate: {1 + log_slope * mean300:.3f}")
print("EXAMPLE: SiO2/HfO2 stack")
print(f"thicknesses: {d1}, {d2} nm; masses: {stack[0][1]}, {stack[1][1]} m0")
print(f"zero-bias barriers: {stack[0][2]}, {stack[1][2] + v1:.1f} eV; permittivities 3.9, 22")
print(f"drops: {v1:.3f}, {v_stack - v1:.3f} V")
print(f"exponent slopes by layer: {parts[0]:.3f}, {parts[1]:.3f} 1/eV")
print(f"sum of exponent slopes: {sum(parts):.3f} 1/eV")
print(f"T at Et=0: {stack0:.3e}; T ratio at Et=0.2 eV: {stack1 / stack0:.3f}")
print("NEGLECTED EFFECTS (single oxide, ratio T(0.2 eV)/T(0))")
print(f"two-band oxide, gap {gap} eV: edge mass {m_two:.3f} m0")
print(f"two-band slope mass, entrance and exit: {slope_mass[0]:.3f}, {slope_mass[1]:.3f} m0")
print(f"two-band exponent slope: {two_slope:.3f} 1/eV; exponent-only ratio: {gain_two:.3f}")
print(f"image lowering at mid-oxide, its smallest value (optical permittivity 2.1): {image:.3f} eV")
print(f"uniform shift by that value (understates the full image profile): T(0) multiplied by {im0 / t0:.2f}; ratio: {im1 / im0:.3f}")
print(f"silicon non-parabolicity 0.5 1/eV applied to Et alone, exponent-only ratio: {gain_np:.3f}")
print(f"heavy in-plane axis 0.916 m0, valley-centre wave vector omitted, ratio: {heavy:.3f}")
print(f"metal collector, free mass, 5 eV deeper band, ratio: {metal:.3f}")
print(f"triangular-well subband energy: {e_well:.3f} eV")
print(f"at that energy: T(0) multiplied by {w0 / t0:.2f}; ratio: {w1 / w0:.3f}")
print(f"400 K: mean Et {mean400:.4f} eV; average T / T(k=0): {avg400:.3f}")
print("done: every assertion held")
```

Printed output:

```
rectangular barrier, worst relative error: 1.0e-10
flux formula, worst relative error: 7.3e-12
random barriers with the predicted trend: 16
equal masses, T ratio minus 1: -1.7e-15
above barrier, T at phase pi and 1.5 pi: 1.000, 0.443
EXAMPLE: single oxide
silicon masses in-plane, normal: 0.19, 0.916 m0
oxide mass: 0.5 m0; thickness: 1.5 nm
barrier: 3.1 eV; oxide drop: 1.0 V
normal energy: 0.2 eV; transverse energy: 0.2 eV
oxide field: 6.67 MV/cm
gamma: 0.620; barrier reduction: 0.124 eV
entrance kappa at Et=0 and Et=0.2 eV: 6.169, 6.036 1/nm
action S at Et=0 and Et=0.2 eV: 16.806, 16.362
beta: 3.527 1/eV; gamma*beta: 2.187 1/eV
full slope d lnT/dEt at Et=0: 2.366 1/eV
T at Et=0 and Et=0.2 eV: 6.564e-08, 1.060e-07
WKB with prefactor, same Et: 6.567e-08, 1.061e-07
T ratio, full: 1.615; exponent only: 1.558
T ratio at fixed total energy 0.4 eV: 0.527
Et where kappa vanishes at exit: 3.06 eV
sheet density from field: 1.437e+13 1/cm2
300 K: Fermi level above subband 0.0897 eV, mean Et 0.0564 eV
300 K: average T / T(k=0): 1.149
300 K: first-order estimate: 1.133
EXAMPLE: SiO2/HfO2 stack
thicknesses: 0.7, 2.0 nm; masses: 0.5, 0.15 m0
zero-bias barriers: 3.1, 1.5 eV; permittivities 3.9, 22
drops: 0.332, 0.168 V
exponent slopes by layer: 0.951, -1.127 1/eV
sum of exponent slopes: -0.175 1/eV
T at Et=0: 1.293e-07; T ratio at Et=0.2 eV: 0.965
NEGLECTED EFFECTS (single oxide, ratio T(0.2 eV)/T(0))
two-band oxide, gap 9.0 eV: edge mass 0.684 m0
two-band slope mass, entrance and exit: 0.243, 0.395 m0
two-band exponent slope: 0.921 1/eV; exponent-only ratio: 1.230
image lowering at mid-oxide, its smallest value (optical permittivity 2.1): 0.317 eV
uniform shift by that value (understates the full image profile): T(0) multiplied by 3.50; ratio: 1.676
silicon non-parabolicity 0.5 1/eV applied to Et alone, exponent-only ratio: 1.516
heavy in-plane axis 0.916 m0, valley-centre wave vector omitted, ratio: 0.555
metal collector, free mass, 5 eV deeper band, ratio: 1.573
triangular-well subband energy: 0.297 eV
at that energy: T(0) multiplied by 1.77; ratio: 1.629
400 K: mean Et 0.0633 eV; average T / T(k=0): 1.171
done: every assertion held
```
